# Brightest State of an Open Frenkel Chain of Parallel Dipoles: verification in Python

```python
"""Open Frenkel chain of N parallel dipoles with nearest-neighbour coupling J.
Result under test: the brightest one-exciton state has dipole strength
    F_1 = 2/(N+1) * cot^2(pi/(2N+2))      (unit: one monomer),
and F_1/N tends to 8/pi^2.
E0: monomer transition energy, J: coupling, k: state label (1..N),
F_k: squared transition dipole of state k over that of a monomer.
Oscillator strength contains the transition energy as a further factor.
"""
import itertools
import math
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal, expm


def neighbours(n):
    return np.eye(n, k=1) + np.eye(n, k=-1)


def diagonalize(h):
    """Energies and dipole strengths straight from the eigenvectors."""
    energy, vec = np.linalg.eigh(h)
    return energy, vec.sum(axis=0) ** 2


def strength_formula(n):
    k = np.arange(1, n + 1)
    return np.where(k % 2 == 1,
                    2 / (n + 1) / np.tan(np.pi * k / (2 * n + 2)) ** 2, 0.0)


# Rough parameters in the regime of a cyanine-dye J-aggregate
E0, J, N = 2.35, -0.075, 20            # eV, eV, molecules
SIGMA, TEMP = 0.020, 300.0             # site disorder (eV), temperature (K)
SPACING, INDEX = 0.5, 1.33             # nm, refractive index
QUANTUM, HUANG_RHYS = 0.17, 0.6        # vibration (eV), coupling strength
EV_NM = const.h * const.c / const.e * 1e9
KT = const.k * TEMP / const.e

# Spectrum and strengths against diagonalization, both signs of J
for n in range(1, 41):
    k = np.arange(1, n + 1)
    for coupling in (J, -J):
        e_num, f_num = diagonalize(E0 * np.eye(n) + coupling * neighbours(n))
        if coupling > 0:               # k = 1 is then the highest level
            e_num, f_num = e_num[::-1], f_num[::-1]
        e_formula = E0 + 2 * coupling * np.cos(np.pi * k / (n + 1))
        assert np.allclose(e_num, e_formula, atol=1e-11)
        assert np.allclose(f_num, strength_formula(n), atol=1e-8)
        assert np.argmax(f_num) == 0
    assert abs(strength_formula(n).sum() - n) < 1e-9

# A ring concentrates the whole strength in one state
ring = neighbours(N)
ring[0, -1] = ring[-1, 0] = 1
assert abs(diagonalize(J * ring)[1].max() - N) < 1e-9

# Large-N expansion: the remainder must match the next term of the series
for n in (10, 20, 40):
    share = diagonalize(-neighbours(n))[1][0] / n
    series = 8 / np.pi**2 * (1 + 1 / n) - 4 / (3 * n * (n + 1))
    next_term = np.pi**2 / (30 * n * (n + 1) ** 3)
    assert abs((share - series) / next_term - 1) < 0.01

shares = {}
for n in (2, 5, 10, 20, 50, 100, 1000):
    vec = eigh_tridiagonal(np.zeros(n), -np.ones(n - 1),
                           select='i', select_range=(0, 0))[1][:, 0]
    shares[n] = vec.sum() ** 2 / n
assert abs(shares[1000] - 8 / np.pi**2) < 1e-3
values = list(shares.values())
assert all(a > b for a, b in zip(values, values[1:]))
assert values[-1] > 8 / np.pi**2

# Worked chain
h_chain = E0 * np.eye(N) + J * neighbours(N)
energy, strength = diagonalize(h_chain)
osc_hl = strength * energy / E0
assert abs(osc_hl.sum() - (N + 2 * J * (N - 1) / E0)) < 1e-9

# Coupled oscillators with counter-rotating terms, non-symmetric eigenproblem
b_mat = J * neighbours(N)
omega, xy = np.linalg.eig(np.block([[h_chain, b_mat], [-b_mat, -h_chain]]))
assert np.max(np.abs(np.imag(omega))) < 1e-10
omega, xy = np.real(omega), np.real(xy)
order = np.argsort(omega)[N:]
omega, xy = omega[order], xy[:, order]
norm = (xy[:N] ** 2).sum(axis=0) - (xy[N:] ** 2).sum(axis=0)
osc_full = omega / E0 * xy.sum(axis=0) ** 2 / norm
theta = np.pi * np.arange(1, N + 1) / (N + 1)
assert np.allclose(omega**2, E0**2 + 4 * E0 * J * np.cos(theta), atol=1e-9)
assert np.allclose(osc_full, strength_formula(N), atol=1e-7)

# Two-level molecules, all excitation numbers kept, short chain
n_spin = 8
sx = np.array([[0.0, 1.0], [1.0, 0.0]])
up = np.diag([0.0, 1.0])


def on_site(op, site):
    return np.kron(np.kron(np.eye(2**site), op),
                   np.eye(2 ** (n_spin - site - 1)))


sx_all = [on_site(sx, s) for s in range(n_spin)]
h_spin = sum(E0 * on_site(up, s) for s in range(n_spin))
h_spin = h_spin + sum(J * sx_all[s] @ sx_all[s + 1] for s in range(n_spin - 1))
e_spin, v_spin = np.linalg.eigh(h_spin)
dip_spin = v_spin.T @ (sum(sx_all) @ v_spin[:, 0])
osc_spin = ((e_spin - e_spin[0]) / E0 * dip_spin**2).max()
f_spin = strength_formula(n_spin)[0]
e_hl8, f_hl8 = diagonalize(E0 * np.eye(n_spin) + J * neighbours(n_spin))
osc_hl8 = f_hl8[0] * e_hl8[0] / E0
assert abs(osc_spin / f_spin - 1) < 10 * (J / E0) ** 2
assert abs(osc_spin - f_spin) < abs(osc_hl8 - f_spin)

# Dipole coupling between all pairs, falling as the cube of the distance
distance = np.abs(np.subtract.outer(np.arange(N), np.arange(N))).astype(float)
np.fill_diagonal(distance, np.inf)
e_long, f_long = diagonalize(E0 * np.eye(N) + J / distance**3)

# Static Gaussian disorder of the site energies
rng = np.random.default_rng(7)
samples = 4000
h_dis = np.repeat(h_chain[None], samples, axis=0)
h_dis[:, np.arange(N), np.arange(N)] += SIGMA * rng.normal(size=(samples, N))
f_dis = (np.linalg.eigh(h_dis)[1].sum(axis=1) ** 2).max(axis=1)
dis_mean, dis_err = f_dis.mean(), f_dis.std(ddof=1) / np.sqrt(samples)
assert dis_mean + 5 * dis_err < strength[0]

# Optical phase along the chain, worst case of light travelling along it
wavelength = EV_NM / energy[0]
phase_step = 2 * np.pi * INDEX * SPACING / wavelength
bright = np.linalg.eigh(h_chain)[1][:, 0]
f_phase = abs(np.sum(bright * np.exp(1j * phase_step * np.arange(N)))) ** 2

# Thermal average of the strength, relevant to emission
weight = np.exp(-(energy - energy[0]) / KT)
weight /= weight.sum()
f_thermal = weight @ strength
boltz = expm(-(h_chain - energy[0] * np.eye(N)) / KT)
assert abs(f_thermal - boltz.sum() / np.trace(boltz)) < 1e-9


# One vibration per molecule
def vibronic_one_particle(n, levels):
    """Only the excited molecule may vibrate; brightest strength."""
    overlap = np.array([math.exp(-HUANG_RHYS / 2) * HUANG_RHYS ** (v / 2)
                        / math.sqrt(math.factorial(v)) for v in range(levels)])
    h = np.kron(np.eye(n), np.diag(QUANTUM * np.arange(levels)))
    h = h + J * np.kron(neighbours(n), np.outer(overlap, overlap))
    vec = np.linalg.eigh(h)[1]
    return ((np.kron(np.ones(n), overlap) @ vec) ** 2).max()


def vibronic_full(n, quanta):
    """All molecules may vibrate, up to a total number of quanta."""
    occ = [o for o in itertools.product(range(quanta + 1), repeat=n)
           if sum(o) <= quanta]
    index = {o: i for i, o in enumerate(occ)}
    size = len(occ)
    h = np.kron(J * neighbours(n), np.eye(size))
    dipole = np.zeros(n * size)
    for site in range(n):
        dipole[site * size + index[(0,) * n]] = 1
        for o, i in index.items():
            row = site * size + i
            h[row, row] += QUANTUM * sum(o)
            raised = o[:site] + (o[site] + 1,) + o[site + 1:]
            if raised in index:
                col = site * size + index[raised]
                value = QUANTUM * math.sqrt(HUANG_RHYS * (o[site] + 1))
                h[row, col] += value
                h[col, row] += value
    return ((dipole @ np.linalg.eigh(h)[1]) ** 2).max()


f_vib = vibronic_one_particle(N, 12)
vib_shift = f_vib - vibronic_one_particle(N, 9)
f_vib4 = vibronic_one_particle(4, 12)
f_full4 = vibronic_full(4, 7)
full_shift = f_full4 - vibronic_full(4, 6)
assert abs(vib_shift) < 1e-3 * N
assert abs(full_shift) < 0.01 * 4
assert abs(f_full4 - f_vib4) < 0.1 * 4

print(f"Monomer energy E0 = {E0:.3f} eV, wavelength {EV_NM / E0:.1f} nm")
print(f"Coupling J = {J:.3f} eV, molecules N = {N}")
print(f"Bright state k=1: energy {energy[0]:.4f} eV")
print(f"Bright state k=1: wavelength {wavelength:.1f} nm")
print(f"Gap from k=1 to k=2: {1e3 * (energy[1] - energy[0]):.2f} meV")
for k in (1, 3, 5):
    print(f"F_{k} = {strength[k - 1]:.4f} monomers, "
          f"share {strength[k - 1] / N:.4f}")
print(f"Sum of all F_k = {strength.sum():.4f} monomers")
for n, share in shares.items():
    print(f"Share F_1/N at N = {n}: {share:.5f}")
print(f"Limit 8/pi^2 = {8 / np.pi**2:.5f}")
print("Oscillator strength of k=1, in monomers:")
print(f"  one-exciton Hamiltonian: {osc_hl[0]:.4f}")
print(f"  coupled oscillators: {osc_full[0]:.4f}")
print(f"Sum, one-exciton Hamiltonian: {osc_hl.sum():.4f} monomers")
print(f"Sum, coupled oscillators: {osc_full.sum():.4f} monomers")
print(f"k=1 energy, coupled oscillators: {omega[0]:.4f} eV")
print(f"Two-level molecules, N = {n_spin}, oscillator strength of k=1:")
print(f"  all excitations {osc_spin:.4f}, F_1 {f_spin:.4f}, "
      f"one-exciton {osc_hl8:.4f} monomers")
print("Neglected effects, brightest dipole strength at N = 20:")
print(f"  all-pair dipole coupling: {f_long.max():.4f} monomers, "
      f"share {f_long.max() / N:.4f}")
print(f"  all-pair coupling, lowest energy: {e_long[0]:.4f} eV")
print(f"  disorder {1e3 * SIGMA:.0f} meV: {dis_mean:.2f} +- {dis_err:.2f} "
      f"monomers, share {dis_mean / N:.3f}")
print(f"  spacing {SPACING} nm, refractive index {INDEX}")
print(f"  optical phase, worst case: {f_phase:.4f} monomers")
print(f"  vibration {QUANTUM} eV, Huang-Rhys factor {HUANG_RHYS}")
print(f"  with vibration (one-particle): {f_vib:.3f} monomers, "
      f"share {f_vib / N:.3f}")
print(f"  shift from 9 to 12 vibrational levels: {vib_shift:.1e} monomers")
print("Check of the vibrational estimate at N = 4, in monomers:")
print(f"  rigid {strength_formula(4)[0]:.4f}, one-particle {f_vib4:.4f}, "
      f"full basis {f_full4:.4f}")
print(f"  full basis, shift from 6 to 7 quanta: {full_shift:.1e}")
print(f"Emission at {TEMP:.0f} K, kT = {1e3 * KT:.2f} meV:")
print(f"  population of k=1: {weight[0]:.4f}")
print(f"  thermal mean dipole strength: {f_thermal:.3f} monomers")
print("all tests passed")
```

Running it gives:

```
Monomer energy E0 = 2.350 eV, wavelength 527.6 nm
Coupling J = -0.075 eV, molecules N = 20
Bright state k=1: energy 2.2017 eV
Bright state k=1: wavelength 563.1 nm
Gap from k=1 to k=2: 4.99 meV
F_1 = 16.9585 monomers, share 0.8479
F_3 = 1.8282 monomers, share 0.0914
F_5 = 0.6183 monomers, share 0.0309
Sum of all F_k = 20.0000 monomers
Share F_1/N at N = 2: 1.00000
Share F_1/N at N = 5: 0.92855
Share F_1/N at N = 10: 0.87953
Share F_1/N at N = 20: 0.84793
Share F_1/N at N = 50: 0.82626
Share F_1/N at N = 100: 0.81854
Share F_1/N at N = 1000: 0.81138
Limit 8/pi^2 = 0.81057
Oscillator strength of k=1, in monomers:
  one-exciton Hamiltonian: 15.8881
  coupled oscillators: 16.9585
Sum, one-exciton Hamiltonian: 18.7872 monomers
Sum, coupled oscillators: 20.0000 monomers
k=1 energy, coupled oscillators: 2.1967 eV
Two-level molecules, N = 8, oscillator strength of k=1:
  all excitations 7.1676, F_1 7.1474, one-exciton 6.7187 monomers
Neglected effects, brightest dipole strength at N = 20:
  all-pair dipole coupling: 17.4989 monomers, share 0.8749
  all-pair coupling, lowest energy: 2.1746 eV
  disorder 20 meV: 11.77 +- 0.04 monomers, share 0.588
  spacing 0.5 nm, refractive index 1.33
  optical phase, worst case: 16.9392 monomers
  vibration 0.17 eV, Huang-Rhys factor 0.6
  with vibration (one-particle): 13.823 monomers, share 0.691
  shift from 9 to 12 vibrational levels: 4.3e-08 monomers
Check of the vibrational estimate at N = 4, in monomers:
  rigid 3.7889, one-particle 2.9673, full basis 2.7178
  full basis, shift from 6 to 7 quanta: -3.2e-05
Emission at 300 K, kT = 25.85 meV:
  population of k=1: 0.3061
  thermal mean dipole strength: 5.575 monomers
all tests passed
```
